\section*{Transmission zero from a mass-spring resonator on a harmonic chain}

\section{The held atom}

Q: You hang a small mass on a spring from one atom of a long chain and say that a lattice wave can be stopped completely. A small load should reflect a little, not everything. What is the model?

A: Equal masses $m$ sit at sites $n$, joined to their nearest neighbours by springs $k$. Each has one displacement $u_n$. A mass $M$ with displacement $v$ hangs by a spring $K$ from site $0$ and touches nothing else. All springs are linear and nothing is damped. I use atomic units in the algebra, so $\hbar=1$, and the time factor $e^{-i\omega t}$. Then
\begin{align}
m\omega^2u_n&=k(2u_n-u_{n+1}-u_{n-1})+\delta_{n0}K(u_0-v),\label{chain}\\
M\omega^2v&=K(v-u_0).\label{load}
\end{align}
Away from site $0$, a wave $e^{iqn}$ requires
\begin{equation}
m\omega^2=2k(1-\cos q),\qquad 0<q<\pi,\label{band}
\end{equation}
so the band runs from zero to $\omega_m$, with $\omega_m^2=4k/m$. In it $d\omega/dq>0$, and $e^{iqn}$ carries energy to the right.

Q: At which frequency should anything special happen?

A: At the frequency the load would have if its base were clamped, $\omega_r^2=K/M$. Put $M\omega^2=K$ into \eqref{load}. The terms in $v$ cancel and leave $Ku_0=0$. The base must stand still, whatever the chain does.

Suppose $\omega_r$ lies inside the band and a unit wave comes from the left. On the right the wave is $te^{iqn}$ for $n\ge0$, so $u_0=t=0$. On the left it is $e^{iqn}+re^{-iqn}$ for $n\le0$, so $u_0=1+r=0$ and $r=-1$. Hence nothing is transmitted.

Q: You cancelled the terms in $v$. Perhaps $v$ is infinite there.

A: Equation \eqref{chain} at site $0$ fixes it. With $u_0=u_1=0$ it reads $0=-ku_{-1}-Kv$, and $u_{-1}=e^{-iq}-e^{iq}=-2i\sin q$. Therefore
\begin{equation}
v=\frac{2ik\sin q}{K}.\label{v}
\end{equation}
The load moves by a finite amount, and its spring force cancels the force of the incoming and reflected waves on the base. Since the base does not move, that force does no work on it. The load stores energy but takes none in the steady state.

\section{The whole spectrum}

Q: That settles one frequency. Are there other zeros, and how wide is this one?

A: For $\omega\neq\omega_r$, \eqref{load} gives $v=Ku_0/(K-M\omega^2)$. The extra term in \eqref{chain} becomes
\begin{equation}
K(u_0-v)=-\frac{KM\omega^2}{K-M\omega^2}u_0=Su_0,\qquad
S=\frac{K\omega^2}{\omega^2-\omega_r^2},\label{S}
\end{equation}
where the last form follows on dividing by $M$. Continuity at site $0$ gives $t=1+r$. The neighbours of site $0$ then add up to
\begin{align}
u_1+u_{-1}&=te^{iq}+e^{-iq}+(t-1)e^{iq}\nonumber\\
&=2te^{iq}-2i\sin q.
\end{align}
By \eqref{band}, $m\omega^2-2k=-2k\cos q$, so \eqref{chain} at site $0$ is
\begin{equation}
(-2k\cos q-S)t+k(2te^{iq}-2i\sin q)=0.
\end{equation}
Since $e^{iq}-\cos q=i\sin q$, this is $(2ik\sin q-S)t=2ik\sin q$, or
\begin{equation}
t=\frac{1}{1+iS/(2k\sin q)}.\label{t}
\end{equation}
Both sides are the same chain, so the transmitted fraction of energy is $T=|t|^2$. To remove $q$, use \eqref{band} twice: $2k(1-\cos q)=m\omega^2$ and $2k(1+\cos q)=4k-m\omega^2=m(\omega_m^2-\omega^2)$. Their product is
\begin{equation}
4k^2\sin^2q=m^2\omega^2(\omega_m^2-\omega^2).\label{sin}
\end{equation}
With $S$ real, $T=1/[1+S^2/(4k^2\sin^2q)]$, and multiplying through gives
\begin{equation}
T=\frac{(\omega^2-\omega_r^2)^2(\omega_m^2-\omega^2)}
{(\omega^2-\omega_r^2)^2(\omega_m^2-\omega^2)+(K/m)^2\omega^2}.\label{T}
\end{equation}
For $0<\omega<\omega_m$ the denominator is positive. The numerator vanishes there at $\omega=\omega_r$ alone, and only if $\omega_r<\omega_m$. If $\omega_r\ge\omega_m$, there is no zero inside the band. The zero at the edge $\omega_m$ is a different matter: the group velocity vanishes there, and any finite nonzero $S$ then reflects everything.

Q: What if the spring $K$ is very weak? A feeble load cannot stop a strong wave.

A: It can, but in a narrower range. Keep $\omega_r$ fixed and lower $K$ and $M$ together. Near the zero, $S\simeq K\omega_r/[2(\omega-\omega_r)]$. Half the energy passes where $|S|=2k\sin q$, so for small $b$
\begin{equation}
\frac{|\omega-\omega_r|}{\omega_r}\simeq\frac b2,\qquad
b=\frac{K}{2k\sin q},\label{b}
\end{equation}
with $q$ taken at $\omega_r$. The zero stays while its width shrinks in proportion to $K$. By \eqref{v} the load must also swing further, as $1/K$, so at a fixed incident amplitude a real spring leaves its linear range once $K$ is weak enough.

Q: And a very stiff spring?

A: Hold $M$ fixed and let $K\to\infty$. Then $\omega_r$ leaves the band and $S\to-M\omega^2$, which is the inertia of a mass fixed rigidly to the atom. By \eqref{sin},
\begin{equation}
T_{\rm rigid}=\left[1+\frac{M^2\omega^2}{m^2(\omega_m^2-\omega^2)}\right]^{-1},
\end{equation}
which has no zero inside the band. With nearest-neighbour springs only, as here, added mass alone does not produce the effect; an internal resonance in the band does. For $\omega\ll\omega_r$ the resonator also has $S\simeq-M\omega^2$, and $T\to1$ as $\omega\to0$.

\section{Numbers for a stack of layers}

Q: Where would a one-dimensional chain be more than a toy?

A: In hexagonal boron nitride (hBN), when whole layers move rigidly along the stacking axis. Each layer is then one site. Per in-plane cell I take rough typical values: $m=25$ u, $k=30$ eV/nm$^2$ and a spacing of 0.33 nm. The long-wave sound speed, spacing times $\sqrt{k/m}$, comes out as 3.55 km/s. The load is a model choice, not a particular guest species: $M=20$ u and $K=20$ eV/nm$^2$, one per cell on one layer, all moving in phase.

Here $K/M=1$ eV/(nm$^2$ u), which puts the zero at $\hbar\omega_r=6.465$ meV, or 1.563 THz. Relative to the band top,
\begin{equation}
\frac{\omega_r}{\omega_m}=\sqrt{\frac{Km}{4kM}}
=\sqrt{\frac{20\times25}{4\times30\times20}}=0.456,
\end{equation}
and the band top is 14.17 meV. The zero is inside. There $\cos q=1-25/60=0.583$ and $\sin q=0.812$, so \eqref{v} gives a load amplitude of $60\times0.812/20=2.44$ times the incident one.

Q: How much of the band is affected?

A: From \eqref{b}, $b=20/(60\times0.812)=0.410$. The narrow-line estimate puts the half-transmission points 20.5\% either side of the zero, at 5.14 and 7.79 meV. The full formula \eqref{T} gives 5.32 and 8.06 meV. Transmission also falls below one half above 13.82 meV, close to the band top, where the group velocity goes to zero. The estimate is only fair because $b$ is not small. At half the zero frequency $T=0.94$; at twice it, $T=0.74$.

Q: A real wave is a pulse. Does it stop too?

A: Not completely, since a pulse contains other frequencies. I followed a pulse with envelope $\exp[-(n-n_0)^2/(2\cdot50^2)]$ in time, directly from Newton's equations. Centred on the zero, it passed a fraction 0.00445 of its energy. The average of \eqref{T} over the energy spectrum of the pulse is also 0.00445. Centred on the lower half-transmission point, the same kind of pulse passed 0.497, again equal to the average.

\section{Heat}

Q: So the resonator blocks heat?

A: It reduces the heat flow. Let $\Theta$ be the temperature in energy units and $n=1/(e^{\omega/\Theta}-1)$ the occupation of a mode. Right-moving modes have density $dq/2\pi$ per site and speed $d\omega/dq$, so they carry the energy current $\int(d\omega/2\pi)\,\omega nT$. The opposite current has the same form with the other reservoir's $n$. For a small temperature difference the conductance of this one channel is
\begin{equation}
G=\int_0^{\omega_m}\frac{d\omega}{2\pi}\,\omega\,
\frac{\partial n}{\partial\Theta}\,T(\omega),
\end{equation}
to be multiplied by Boltzmann's constant for a temperature in kelvin. A single frequency has no weight in the integral. The loss of conductance comes from the finite range over which $T$ is below one.

At 100 K the bare chain has $G=44.0$ pW/K and the chain with the resonator 30.3 pW/K, a ratio of 0.69.

Q: And the same mass fixed rigidly?

A: It gives 32.6 pW/K, a ratio of 0.74. For these values the resonator is only slightly better at blocking heat than the same mass fixed rigidly, despite its zero. Even this order is delicate: with $K$ lowered by 20\% and the same $M$, the resonator gives 32.9 pW/K, slightly more than the rigid mass. With a very weak $K$ and the same $M$ the resonator would be clearly worse, since its conductance then approaches that of the bare chain. With $K$ doubled and the same $M$ it is clearly better, at 23.6 pW/K, and as $K\to\infty$ it returns to the rigid value. The reason is in $S$. The resonator reflects less than the rigid mass when
\begin{equation}
\frac{K\omega^2}{|\omega^2-\omega_r^2|}<M\omega^2
\quad\Longleftrightarrow\quad |\omega^2-\omega_r^2|>\omega_r^2
\quad\Longleftrightarrow\quad \omega>\sqrt2\,\omega_r .
\end{equation}
Here that means above 9.14 meV. What the resonator gains below this frequency it partly loses above it.

\section{Where the claim fails}

Q: Your argument pins one atom. Could the wave not jump over it?

A: It can if second neighbours are joined by springs $k_2$. Take $0<k_2<k/4$. The dispersion relation becomes
\begin{equation}
m\omega^2=2k(1-c)+4k_2(1-c^2),\qquad c=\cos q .
\end{equation}
This quadratic has a second root $c_2=-k/(2k_2)-\cos q<-1$. It belongs to a decaying wave $\mu^{|n|}$ with $-1<\mu<0$ and $\mu+1/\mu=2c_2$, so $1/\mu-\mu=-2\sqrt{c_2^2-1}$.

Let $G_n$ be the response of the bare chain to a unit force on site $0$. Outgoing waves give $G_n=Ae^{iq|n|}+B\mu^{|n|}$. At site $1$, the second neighbour on the left is site $-1$, where $|n|$ differs from $n$. The equation there holds only if
\begin{equation}
A(e^{-iq}-e^{iq})+B(1/\mu-\mu)=0.\label{one}
\end{equation}
At site $0$, subtracting the bulk equation of each wave leaves
\begin{equation}
A(e^{-iq}-e^{iq})(k+2k_2\cos q)+B(1/\mu-\mu)(k+2k_2c_2)=1.
\end{equation}
Let $X=A(e^{-iq}-e^{iq})=-2iA\sin q$. By \eqref{one} the $B$ term contains $-X$, so $2k_2(\cos q-c_2)X=1$. Inserting $c_2$ gives $X=1/(k+4k_2\cos q)$, and
\begin{equation}
A=\frac{iX}{2\sin q},\qquad B=\frac{X}{2\sqrt{c_2^2-1}} .
\end{equation}
The load exerts the force $-Su_0$, so $u_n=e^{iqn}-Su_0G_n$. At $n=0$ this gives $u_0=1/[1+S(A+B)]$. Far to the right only the $A$ wave survives, and
\begin{equation}
t=1-SAu_0=\frac{1+SB}{1+S(A+B)} .
\end{equation}
At $\omega_r$, $S\to\infty$ and $t\to B/(A+B)$. As $A$ is imaginary and $B$ real,
\begin{equation}
T(\omega_r)=\frac{B^2}{|A|^2+B^2}=\frac{\sin^2q}{\sin^2q+c_2^2-1}.
\end{equation}
The base is still at rest, but the wave leaks past it. An exact zero remains where $SB=-1$. Since $B>0$, this needs $S<0$, a frequency below $\omega_r$. For an assumed $k_2/k=0.03$ the leak is $T=0.0021$, and the zero moves from 6.465 to 6.408 meV.

Q: In a layered crystal a guest between two layers touches both. You let it touch one.

A: That is the most serious assumption here. Let a spring $K'$ join the load to site $1$ as well, with $k_2=0$. A zero needs $u_1=u_2=0$. The equation of site $1$ then says $ku_0+K'v=0$, and that of the load says $(K+K'-M\omega^2)v=Ku_0$. Put $v=-ku_0/K'$ into the second. Here $u_0\ne0$, for otherwise $v$ and then $u_{-1}$ would vanish and there would be no incident wave. Dividing by $u_0$,
\begin{equation}
M\omega^2=K+K'+\frac{KK'}{k}.\label{bridge}
\end{equation}
The remaining equation, at site $0$, has the form $\alpha u_0=ku_{-1}$ with $\alpha$ real. It is met by $r=-(\alpha-ke^{-iq})/(\alpha-ke^{iq})$, which has $|r|=1$. So the zero exists if \eqref{bridge} falls inside the band. The direct force through $k$ and the force through the load then cancel at site $1$.

For $K'=0.1k=3$ eV/nm$^2$ the right side is $20+3+2=25$ eV/nm$^2$, and the zero moves to $6.465\sqrt{25/20}=7.23$ meV. At the old frequency $T$ is now 0.22. For $K'=k$ the sum is $20+30+20=70$ eV/nm$^2$, the zero lies at 12.10 meV, and $T=0.73$ at the old place.

Q: Friction?

A: Put a damper in parallel with $K$, so that $K$ becomes $K(1-i/Q)$ at $\omega_r$, where $Q$ is the quality factor. In the first form of $S$ in \eqref{S}, with $M\omega_r^2=K$,
\begin{equation}
S=-\frac{K(1-i/Q)K}{-iK/Q}=-K(1+iQ).
\end{equation}
Equation \eqref{t} gives $t=1/(1+bQ-ib)$, hence
\begin{equation}
T(\omega_r)=\frac{1}{(1+bQ)^2+b^2}.
\end{equation}
For an assumed $Q=50$, $bQ=20.5$ and $T=0.0022$. The zero has become a deep minimum.

Q: At 100 K, is the load's spring even linear?

A: Only roughly. The potential energy is a sum of independent squares, one for each spring extension, so classically the mean square stretch of $K$ is $\Theta/K$. This takes the load of each cell to move thermally on its own, not locked in phase with the others. With $\Theta=8.62$ meV the rms stretch is $\sqrt{0.00862/20}=0.021$ nm. To judge this, replace the spring by a Morse bond $D(1-e^{-ax})^2$ with the same curvature, $K=2Da^2$. An assumed $a=15$ nm$^{-1}$ gives $D=20/450$ eV $=44.4$ meV.

With the base held and energy $E<D$, set $e^{-ax}=1+\sqrt{E/D}\,\sin\phi$. Then $|dx|=\sqrt{E/D}\cos\phi\,d\phi/[a(1+\sqrt{E/D}\sin\phi)]$ and the speed is $\sqrt{2E/M}\cos\phi$. The cosines cancel in the period:
\begin{equation}
\frac{2}{a\sqrt{2D/M}}\int_{-\pi/2}^{\pi/2}
\frac{d\phi}{1+\sqrt{E/D}\,\sin\phi}
=\frac{2\pi}{\omega_r\sqrt{1-E/D}},
\end{equation}
because $a\sqrt{2D/M}=\omega_r$ and the integral is $\pi/\sqrt{1-E/D}$. At $E=\Theta$ the frequency is $6.465\sqrt{1-8.62/44.4}=5.80$ meV, 10\% below the harmonic value. This is a classical estimate at one energy, and $\hbar\omega_r$ is comparable with $\Theta$, so it gives only the size of the shift. Thermal motion spreads the energies, and more energetic loads shift further, so I would expect a smeared minimum; I have not computed transmission through an anharmonic load. The assumed bond is also only about $5\Theta$ deep. The rough escape rate $(\omega_r/2\pi)e^{-D/\Theta}$ gives a lifetime of order 0.1 ns at 100 K, so a load held by this bond alone would not stay. A lasting load needs a deeper bond or a lower temperature.

Q: Then what may I carry over to real hBN?

A: The band top and the sound speed have the size set by rough hBN values. The conductance is that of a single channel, one polarization at exactly normal incidence. It belongs to the whole layer, whatever its area, since multiplying all masses and springs by the number of cells leaves $G$ unchanged. The full cross-plane conductance also needs the oblique waves and the other polarizations. One load per cell is a dense, ordered layer, and a sparse or disordered one can scatter waves sideways. A load that really sits between layers would also push them apart and change $k$ locally, which I have not included. Among the harmonic effects computed here, at the strengths assumed, contact with the second layer shifts the zero most: it raises the zero by 12\% for $K'=0.1k$ and by 87\% for $K'=k$. To place a deep minimum near $\sqrt{K/M}$, that frequency must lie inside the band, and one needs a load held from one side by a bond much deeper than $\Theta$, damping weak enough that $bQ\gg1$, small amplitudes, and little coupling past the loaded layer. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
INPUTS
layer mass per cell m (rough): 25 u
interlayer spring k (rough): 30 eV/nm^2
layer spacing (rough): 0.33 nm
load mass M: 20 u
load spring K: 20 eV/nm^2
temperature: 100 K
thermal energy kT: 8.62 meV
BAND AND ZERO
long-wave sound speed: 3.55 km/s
band top: 14.17 meV
zero (fixed-base frequency): 6.465 meV
zero as frequency: 1.563 THz
zero / band top: 0.4564
cos q at zero: 0.5833
sin q at zero: 0.8122
load amplitude / incident amplitude: 2.437
solved |t| at zero: 2.8e-16
lower half-transmission point: 5.32 meV
upper half-transmission point: 8.06 meV
T at 0.5 x zero: 0.9412
T at 0.9 x zero: 0.2174
T at 1.1 x zero: 0.1697
T at 1.5 x zero: 0.7345
T at 2.0 x zero: 0.7377
smallest T on grid, resonator at 1.2 band top: 0.0071
WAVE PACKETS: energy fraction passed, simulated / formula
centred on zero: 0.00445 / 0.00445
centred on lower half point: 0.4969 / 0.4969
CONDUCTANCE OF ONE CHANNEL
bare chain: 44.01 pW/K
with resonator: 30.26 pW/K
same mass fixed rigidly: 32.64 pW/K
resonator / bare: 0.688
rigid / bare: 0.742
NEGLECTED EFFECTS
assumed second-layer spring k2/k: 0.03
  T at old zero: 2.06e-03
  moved zero: 6.408 meV
assumed load to next layer K'/k: 0.1
  moved zero: 7.23 meV
  T at old zero: 0.2249
assumed load to next layer K'/k: 1.0
  moved zero: 12.10 meV
  T at old zero: 0.7273
assumed quality factor Q: 50
  b = K/(2k sin q): 0.4104
  T left at zero: 2.16e-03
rms thermal stretch of load spring: 0.0208 nm
assumed Morse inverse length: 15 1/nm
  Morse depth: 44.4 meV
  load frequency at energy kT: 5.80 meV
\end{verbatim}
